# Second-order hyperfine positions and the uneven sextet of Mn²⁺: a numerical check

```python
"""
Field-swept EPR lines of an electron spin S coupled to a nuclear spin I.
Result under test, for the transition M = -1/2 -> +1/2:
    b_m = w - A m - A^2 [I(I+1) - m^2] / (2 w) + O(A^3)
b = g mu_B B : magnetic field expressed as electron Zeeman energy
w            : fixed photon energy
A            : isotropic hyperfine coupling, H = b S_z + A S.I
M, m         : electron and nuclear spin projections
For a general transition M-1 -> M the bracket gains the term m (2M-1).
The reference is exact diagonalization plus a root search for the field.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import physical_constants


def spin_matrices(j):
    proj = np.arange(j, -j - 1, -1)
    plus = np.diag(np.sqrt(j * (j + 1) - proj[1:] * (proj[1:] + 1)), 1)
    return (plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(proj)


class SpinPair:
    def __init__(self, S, I, flip_flop=True):
        s_ops, i_ops = spin_matrices(S), spin_matrices(I)
        self.S, self.I = S, I
        self.Sz = np.kron(s_ops[2], np.eye(len(i_ops[2])))
        self.Iz = np.kron(np.eye(len(s_ops[2])), i_ops[2])
        if flip_flop:
            self.dot = sum(np.kron(s, i) for s, i in zip(s_ops, i_ops)).real
        else:
            self.dot = self.Sz @ self.Iz
        self.M_of_state = np.diag(self.Sz)
        self.total = np.diag(self.Sz + self.Iz)

    def level(self, b, A, M, m, nuclear_ratio=0.0):
        """Exact level that becomes (M, m) at high field.
        M+m is conserved; inside one block the levels are ordered by M."""
        H = b * self.Sz - nuclear_ratio * b * self.Iz + A * self.dot
        idx = np.where(abs(self.total - (M + m)) < 1e-9)[0]
        rank = int(np.sum(self.M_of_state[idx] < M - 1e-9))
        return np.linalg.eigvalsh(H[np.ix_(idx, idx)])[rank]

    def resonance(self, w, A, m, M=0.5, nuclear_ratio=0.0):
        def mismatch(b):
            return (self.level(b, A, M, m, nuclear_ratio)
                    - self.level(b, A, M - 1, m, nuclear_ratio) - w)
        return brentq(mismatch, 0.7 * w, 1.3 * w, xtol=1e-15, rtol=1e-15)


def second_order(w, A, m, I, M=0.5):
    return w - A * m - A**2 * (I * (I + 1) - m**2 + m * (2 * M - 1)) / (2 * w)


def third_order(w, A, m, I, S):
    extra = A**3 * m * (2 * S * (S + 1) - 2.5) / (4 * w**2)
    return second_order(w, A, m, I) + extra


S = I = 2.5
mn = SpinPair(S, I)
m_values = np.arange(-I, I + 1)
upper_M = np.arange(-S + 1, S + 1)

# Transition weights from the matrix elements of S_x
sx = spin_matrices(S)[0]
weights = np.array([4 * sx[k, k + 1]**2 for k in range(5)])[::-1]
assert np.allclose(weights, S * (S + 1) - upper_M * (upper_M - 1))

# All 36 levels, then all 30 lines and their centroids, at weak coupling
eps = 1e-3
for M in np.arange(-S, S + 1):
    for m in m_values:
        E2 = eps**2 / 2 * (M * (I * (I + 1) - m**2) - m * (S * (S + 1) - M**2))
        assert abs(mn.level(1.0, eps, M, m) - (M + eps * M * m + E2)) < 100 * eps**3
for m in m_values:
    lines = np.array([mn.resonance(1.0, eps, m, M) for M in upper_M])
    formula = np.array([second_order(1.0, eps, m, I, M) for M in upper_M])
    assert np.max(abs(lines - formula)) < 100 * eps**3
    centroid = np.average(lines, weights=weights)
    assert abs(centroid - second_order(1.0, eps, m, I)) < 100 * eps**3

# Order of the remaining error: halving A divides it by 8, then by 16
err2, err3 = [], []
for A in (0.004, 0.002):
    exact = np.array([mn.resonance(1.0, A, m) for m in m_values])
    err2.append(np.max(abs(exact - second_order(1.0, A, m_values, I))))
    err3.append(np.max(abs(exact - third_order(1.0, A, m_values, I, S))))
ratio2, ratio3 = err2[0] / err2[1], err3[0] / err3[1]
assert abs(ratio2 - 8) < 0.7
assert abs(ratio3 - 16) < 1.5

# The third-order coefficient also depends correctly on S
half = SpinPair(0.5, I)
for m in m_values:
    assert abs(half.resonance(1.0, eps, m)
               - third_order(1.0, eps, m, I, 0.5)) < 100 * eps**4

# Gap growth and mean shift, for both signs of A
for A in (0.004, -0.004):
    fields = np.sort([mn.resonance(1.0, A, m) for m in m_values])
    assert np.allclose(np.diff(fields, 2), A**2, rtol=0.01, atol=0)
    assert np.isclose(1 - fields.mean(), A**2 * I * (I + 1) / 3, rtol=0.01, atol=0)

# Without the flip-flop term the sextet is evenly spaced
ising = SpinPair(S, I, flip_flop=False)
even = np.sort([ising.resonance(1.0, 0.025, m) for m in m_values])
assert np.allclose(np.diff(even), 0.025, atol=1e-12)

# Central positions do not reveal the sign of A, even with nuclear Zeeman energy
for m in m_values:
    assert abs(mn.resonance(1.0, 0.025, m, nuclear_ratio=4e-4)
               - mn.resonance(1.0, -0.025, -m, nuclear_ratio=4e-4)) < 1e-12


# Axial zero-field splitting D, its axis at angle theta to the field
def zfs_transitions(b, D, theta):
    x, _, z = spin_matrices(S)
    x = x.real
    along = np.sin(theta) * x + np.cos(theta) * z
    H = b * z + D * (along @ along - S * (S + 1) / 3 * np.eye(6))
    return np.diff(np.linalg.eigvalsh(H))


for theta in (0.3, 0.6, 1.5):
    shift = zfs_transitions(1.0, 1e-4, theta) - 1
    linear = 1e-4 * (3 * np.cos(theta)**2 - 1) / 2 * (2 * upper_M - 1)
    assert np.max(abs(shift - linear)) < 1e-6
    D = 0.005
    central = zfs_transitions(1.0, D, theta)[2] - 1
    predicted = 2 * D**2 * np.sin(theta)**2 * (1 - 9 * np.cos(theta)**2)
    assert np.isclose(central, predicted, rtol=0.02, atol=0)

# Worked example: all energies in units of 1e-6 eV
w, A, g = 40.0, -1.0, 2.0
mu_B = physical_constants["Bohr magneton in eV/T"][0]
h_eV = physical_constants["Planck constant in eV/Hz"][0]
to_mT = 1e-6 / (g * mu_B) * 1e3
first = w - A * m_values
second = second_order(w, A, m_values, I)
third = third_order(w, A, m_values, I, S)
all_lines = np.array([[mn.resonance(w, A, m, M) for M in upper_M] for m in m_values])
exact = all_lines[:, 2]
centroids = all_lines @ weights / weights.sum()
spread = np.ptp(all_lines, axis=1)
with_nuclear = np.array([mn.resonance(w, A, m, nuclear_ratio=4e-4) for m in m_values])
nuclear_shift = np.max(abs(with_nuclear - exact))
assert nuclear_shift < 1e-4
assert np.max(abs(third - exact)) < np.max(abs(second - exact))
assert np.max(abs(second - exact)) < np.max(abs(first - exact))

print("Energies and fields b = g mu_B B in 1e-6 eV unless stated")
print(f"S = {S}, I = {I}, w = {w:.1f}, A = {A:.1f}, g = {g:.1f} (no unit)")
print(f"photon frequency = {w * 1e-6 / h_eV / 1e9:.3f} GHz")
print(f"B0 = {w * to_mT:.2f} mT, a = {A * to_mT:.3f} mT")
print(f"A^2/(2w) = {A**2 / (2 * w):.4f}")
print("central lines: m, 1st order, 2nd order, 3rd order, exact")
for row in zip(m_values, first, second, third, exact):
    print("{:5.1f} {:9.4f} {:9.4f} {:9.4f} {:9.4f}".format(*row))
print("central lines in mT: m, 2nd order, exact")
for m, b2, bx in zip(m_values, second, exact):
    print(f"{m:5.1f} {b2 * to_mT:8.2f} {bx * to_mT:8.2f}")
print("gaps, low to high field: 2nd order, exact")
for gap2, gapx in zip(np.diff(second), np.diff(exact)):
    print(f"{gap2:8.4f} {gapx:8.4f}")
print(f"largest error: 1st order {np.max(abs(first - exact)):.4f}, "
      f"2nd {np.max(abs(second - exact)):.4f}, 3rd {np.max(abs(third - exact)):.5f}")
print(f"mean of sextet: 2nd order {second.mean():.4f}, exact {exact.mean():.4f}")
print(f"g read from exact mean = {g * w / exact.mean():.4f} (no unit)")
print("relative weights of the five transitions:", np.round(weights, 3))
print("five transitions per m: m, centroid with uncoupled weights, exact spread")
for row in zip(m_values, centroids, spread):
    print("{:5.1f} {:9.4f} {:8.4f}".format(*row))
print("lines at m = -5/2: upper M, 2nd order, exact")
for M, bx in zip(upper_M, all_lines[0]):
    print(f"{M:5.1f} {second_order(w, A, -2.5, I, M):9.4f} {bx:9.4f}")
print(f"largest shift by nuclear Zeeman energy (ratio 4e-4) = {nuclear_shift:.1e}")
scan = np.array([zfs_transitions(w, 1.0, t) for t in np.linspace(0, np.pi / 2, 181)])
ranges = np.ptp(scan, axis=0)
assert ranges[2] < 0.1 * min(ranges[[0, 1, 3, 4]])
print("D = 1.0, A = 0: range of transition energy over all angles")
print(f"upper M = 1/2: {ranges[2]:.3f}, 3/2: {ranges[3]:.3f}, 5/2: {ranges[4]:.3f}")
print(f"error ratios on halving A: 2nd order {ratio2:.2f}, 3rd order {ratio3:.2f}")
print("ALL CHECKS PASSED")
```

Output:

```
Energies and fields b = g mu_B B in 1e-6 eV unless stated
S = 2.5, I = 2.5, w = 40.0, A = -1.0, g = 2.0 (no unit)
photon frequency = 9.672 GHz
B0 = 345.52 mT, a = -8.638 mT
A^2/(2w) = 0.0125
central lines: m, 1st order, 2nd order, 3rd order, exact
 -2.5   37.5000   37.4688   37.4746   37.4746
 -1.5   38.5000   38.4188   38.4223   38.4232
 -0.5   39.5000   39.3937   39.3949   39.3963
  0.5   40.5000   40.3937   40.3926   40.3940
  1.5   41.5000   41.4188   41.4152   41.4163
  2.5   42.5000   42.4688   42.4629   42.4630
central lines in mT: m, 2nd order, exact
 -2.5   323.65   323.71
 -1.5   331.86   331.90
 -0.5   340.28   340.30
  0.5   348.92   348.92
  1.5   357.77   357.75
  2.5   366.84   366.80
gaps, low to high field: 2nd order, exact
  0.9500   0.9485
  0.9750   0.9731
  1.0000   0.9977
  1.0250   1.0223
  1.0500   1.0467
largest error: 1st order 0.1060, 2nd 0.0059, 3rd 0.00145
mean of sextet: 2nd order 39.9271, exact 39.9279
g read from exact mean = 2.0036 (no unit)
relative weights of the five transitions: [5. 8. 9. 8. 5.]
five transitions per m: m, centroid with uncoupled weights, exact spread
 -2.5   37.4706   0.2625
 -1.5   38.4200   0.1822
 -0.5   39.3943   0.0925
  0.5   40.3935   0.0071
  1.5   41.4176   0.1169
  2.5   42.4664   0.2373
lines at m = -5/2: upper M, 2nd order, exact
 -1.5   37.3438   37.3333
 -0.5   37.4062   37.4068
  0.5   37.4688   37.4746
  1.5   37.5312   37.5374
  2.5   37.5938   37.5958
largest shift by nuclear Zeeman energy (ratio 4e-4) = 4.2e-05
D = 1.0, A = 0: range of transition energy over all angles
upper M = 1/2: 0.139, 3/2: 2.966, 5/2: 6.024
error ratios on halving A: 2nd order 8.01, 3rd order 16.03
ALL CHECKS PASSED
```
